\section*{Trapped-charge centroid from two injection polarities}

I want the position and the amount of charge trapped in a gate insulator on SiC from two voltage shifts. One is read at constant current with electrons injected from the semiconductor, the other at constant current with electrons injected from the gate. Let $V_s$ and $V_g$ be the magnitudes of these shifts, $d$ the equivalent insulator thickness and $\varepsilon_{ox}$ the permittivity to which that thickness refers. The result to be derived is
\begin{equation}
x=\frac{d\,V_s}{V_s+V_g},\qquad Q=\frac{\varepsilon_{ox}\,(V_s+V_g)}{d},
\label{eq:target}
\end{equation}
where $x$ is the equivalent distance of the charge centroid from the gate and $Q$ is the magnitude of the net trapped charge per area.

\section*{Premises and conventions}

\textbf{Geometry.} All quantities depend on one coordinate $z$. The gate meets the insulator at $z=0$ and the semiconductor meets it at $z=L$. The electric field $E$ and the displacement $D$ count as positive when they point from gate to semiconductor. The insulator voltage is the potential at $z=0$ minus the potential at $z=L$,
\begin{equation}
V=\int_0^L E(z)\,dz .
\label{eq:voltage}
\end{equation}

\textbf{Dielectric.} The insulator is linear, $D=\varepsilon(z)E$, with a positive permittivity $\varepsilon(z)$ that may differ from layer to layer and is the same before and after trapping.

\textbf{Charge.} Between the first and the second pair of readings a charge density $\rho(z)$ is added inside the insulator. It stays in place during the second pair of readings. Charge that was there earlier does not change. I leave the mobile charge in transit out of Gauss's law. The net added charge per area is
\begin{equation}
\sigma=\int_0^L\rho(z)\,dz\neq 0,\qquad Q=|\sigma| .
\label{eq:sigma}
\end{equation}

\textbf{Injection.} In each polarity the current is limited by the cathode. The added charge lies outside the layer through which the emitted electrons tunnel. The current density is then taken as a strictly increasing function of the field magnitude at the cathode, and this function is the same before and after trapping. The two polarities may have different functions and may be read at different currents, but within one polarity the current is the same before and after.

\textbf{Voltages.} The shifts $V_s$ and $V_g$ are shifts of the insulator voltage \eqref{eq:voltage}. Their relation to the terminal voltage is worked out below.

\section*{Constant current fixes the cathode displacement}

The Fowler--Nordheim law is one function that meets the injection premise. With positive constants $A$ and $B$ and the cathode field magnitude $F$,
\begin{equation}
J=A F^2 e^{-B/F},\qquad \frac{dJ}{dF}=A\,(2F+B)\,e^{-B/F}>0 .
\label{eq:fn}
\end{equation}
A strictly increasing function takes each value once. Equal currents before and after trapping therefore mean equal $F$. The sign of the cathode field is set by the polarity, and the permittivity at the cathode is unchanged, so the displacement at the cathode is unchanged as well. Writing $\Delta$ for the value after trapping minus the value before, I have
\begin{equation}
\Delta D=0\quad\text{at the cathode.}
\label{eq:cathode}
\end{equation}
For injection from the semiconductor the gate is positive and the cathode is at $z=L$. For injection from the gate the gate is negative and the cathode is at $z=0$. The constants $A$ and $B$ are not needed again.

\section*{Equivalent thickness}

I choose a reference permittivity $\varepsilon_{ox}$ and define the equivalent coordinate
\begin{equation}
u(z)=\int_0^z\frac{\varepsilon_{ox}}{\varepsilon(z')}\,dz',\qquad d=u(L).
\label{eq:u}
\end{equation}
Since the integrand is positive, $u$ grows strictly with $z$, and each physical position has one equivalent position. From $du=(\varepsilon_{ox}/\varepsilon)\,dz$ the voltage becomes
\begin{equation}
V=\int_0^L\frac{D}{\varepsilon}\,dz=\frac{1}{\varepsilon_{ox}}\int_0^d D\,du .
\label{eq:vu}
\end{equation}
The layered insulator thus has the voltage of a uniform one with permittivity $\varepsilon_{ox}$ and thickness $d$.

The charge density has to be converted together with the length. I define $\tilde\rho(u)=\rho(z)\,dz/du$, so that $\tilde\rho\,du=\rho\,dz$. The charge per area in any slice is then unchanged by the conversion, and so is $\sigma$. Gauss's law for the added charge reads
\begin{equation}
\frac{d\,\Delta D}{dz}=\rho
\quad\Longrightarrow\quad
\frac{d\,\Delta D}{du}=\tilde\rho .
\label{eq:gauss}
\end{equation}
The centroid in the equivalent coordinate is
\begin{equation}
x=\frac{1}{\sigma}\int_0^d u\,\tilde\rho(u)\,du .
\label{eq:centroid}
\end{equation}

\section*{Shift for injection from the semiconductor}

The cathode is at $u=d$, so \eqref{eq:cathode} gives $\Delta D(d)=0$. I integrate \eqref{eq:gauss} from $u$ to $d$:
\begin{equation}
\Delta D(u)=-\int_u^d\tilde\rho(u')\,du' .
\label{eq:dplus}
\end{equation}
Inserting this in \eqref{eq:vu} gives the shift at positive gate,
\begin{equation}
\Delta V_+=-\frac{1}{\varepsilon_{ox}}\int_0^d du\int_u^d\tilde\rho(u')\,du' .
\label{eq:double}
\end{equation}
The domain is the triangle $0\le u\le u'\le d$. For an integrable density I may exchange the order of integration. At fixed $u'$ the variable $u$ runs from $0$ to $u'$ and contributes the factor $u'$. Hence
\begin{equation}
\Delta V_+=-\frac{1}{\varepsilon_{ox}}\int_0^d u'\,\tilde\rho(u')\,du'
=-\frac{\sigma x}{\varepsilon_{ox}} .
\label{eq:vplus}
\end{equation}
The lever arm is the distance to the gate. The reason is visible in \eqref{eq:dplus}: the field between the charge and the semiconductor is held fixed, and the change of field sits between the charge and the gate.

\section*{Shift for injection from the gate}

Now the cathode is at $u=0$ and $\Delta D(0)=0$. Integrating \eqref{eq:gauss} from $0$ to $u$ gives
\begin{equation}
\Delta D(u)=\int_0^u\tilde\rho(u')\,du' .
\label{eq:dminus}
\end{equation}
The shift of the insulator voltage at negative gate is a double integral over the triangle $0\le u'\le u\le d$. At fixed $u'$ the variable $u$ runs from $u'$ to $d$ and contributes $d-u'$, so that
\begin{equation}
\Delta V_-=\frac{1}{\varepsilon_{ox}}\int_0^d(d-u')\,\tilde\rho(u')\,du'
=\frac{\sigma\,(d-x)}{\varepsilon_{ox}} .
\label{eq:vminus}
\end{equation}
Here the lever arm is the distance to the semiconductor.

The signs can be read off for trapped electrons, $\sigma<0$, with $0<x<d$. Then $\Delta V_+>0$ and $\Delta V_-<0$: in both polarities the magnitude of the insulator voltage has to rise to restore the current.

\section*{Solving for centroid and density}

I subtract \eqref{eq:vplus} from \eqref{eq:vminus}. The centroid drops out:
\begin{equation}
\Delta V_- -\Delta V_+=\frac{\sigma d}{\varepsilon_{ox}}
\quad\Longrightarrow\quad
\sigma=\frac{\varepsilon_{ox}\,(\Delta V_- -\Delta V_+)}{d} .
\label{eq:signedq}
\end{equation}
Since $\sigma\neq0$, the difference of the shifts is not zero, and I may divide \eqref{eq:vplus} by it:
\begin{equation}
x=\frac{d\,\Delta V_+}{\Delta V_+-\Delta V_-} .
\label{eq:signedx}
\end{equation}
These signed forms hold for any distribution with $\sigma\ne0$ under the premises.

To pass to magnitudes I need the signs of the shifts. The product of \eqref{eq:vplus} and \eqref{eq:vminus} is
\begin{equation}
\Delta V_+\,\Delta V_-=-\frac{\sigma^2\,x\,(d-x)}{\varepsilon_{ox}^2} .
\label{eq:product}
\end{equation}
The shifts have opposite signs when $0<x<d$. A density of one sign meets this condition, because \eqref{eq:centroid} is then an average of $u$ with weights of one sign, and the charge lies inside the insulator. With $V_s=|\Delta V_+|$ and $V_g=|\Delta V_-|$, opposite signs give
\begin{equation}
|\Delta V_+-\Delta V_-|=V_s+V_g .
\label{eq:sum}
\end{equation}
Numerator and denominator of \eqref{eq:signedx} have the same sign in this case. Equations \eqref{eq:signedx} and \eqref{eq:signedq} therefore become the two formulas in \eqref{eq:target}, and the derivation of the result is complete.

If charges of both signs are trapped, $x$ from \eqref{eq:centroid} can fall outside the interval from $0$ to $d$. The product \eqref{eq:product} is then positive, the shifts have equal signs, and I have to keep the signed forms.

\section*{A check with a lopsided density}

I take $\tilde\rho=s u^2$ with constant $s$ to test the electrostatic part, with $\Delta D=0$ imposed at each cathode in turn. The integrals give
\begin{equation}
\Delta V_+=-\frac{s d^4}{4\varepsilon_{ox}},\qquad
\Delta V_-=\frac{s d^4}{12\varepsilon_{ox}} .
\label{eq:check}
\end{equation}
From \eqref{eq:signedx} I get $x=3d/4$, and from \eqref{eq:signedq} $\sigma=s d^3/3$. Direct integration of the density and of its first moment gives the same two values. Exchanging the roles of the polarities would have given $d/4$, which is the distance from the semiconductor.

\section*{From terminal voltage to insulator voltage}

Let the terminal voltage be $V_G=V+\psi+W$. Here $\psi$ is the potential drop in the semiconductor and $W$ is a constant contact term. I take $\psi$ to be a function of the displacement at $u=d$ in the given polarity.

For injection from the semiconductor, $\Delta D(d)=0$. Then $\psi$ does not change, and the terminal shift equals $\Delta V_+$. For injection from the gate, \eqref{eq:dminus} gives $\Delta D(d)=\sigma$. With $D_0$ the displacement at $u=d$ before trapping, the insulator shift is
\begin{equation}
\Delta V_-=\Delta V_G-\left[\psi(D_0+\sigma)-\psi(D_0)\right] .
\label{eq:terminal}
\end{equation}
The bracket has to be removed from the gate-injection reading before \eqref{eq:target} is applied. Since the bracket contains $\sigma$, equations \eqref{eq:terminal} and \eqref{eq:signedq} are solved together when terminal voltages are the data.

\section*{The two-layer stack}

The stack has Al$_2$O$_3$ of thickness $t_A$ and permittivity $\varepsilon_A$ next to the gate, and SiO$_2$ of thickness $t_S$ next to the SiC. I take the permittivity of the SiO$_2$ as the reference $\varepsilon_{ox}$. With $k=\varepsilon_{ox}/\varepsilon_A$, definition \eqref{eq:u} gives the equivalent position of the internal interface and the equivalent total thickness:
\begin{equation}
u_i=k\,t_A,\qquad d=k\,t_A+t_S .
\label{eq:stack}
\end{equation}
A charge sheet at the internal interface has $x=u_i$, and \eqref{eq:vplus} and \eqref{eq:vminus} reduce to
\begin{equation}
V_s=\frac{Q\,t_A}{\varepsilon_A},\qquad V_g=\frac{Q\,t_S}{\varepsilon_{ox}} .
\label{eq:sheet}
\end{equation}
The same follows without the equivalent coordinate. For injection from the semiconductor, the displacement changes by $-\sigma$ throughout the Al$_2$O$_3$ and stays fixed in the SiO$_2$. For injection from the gate, it changes by $\sigma$ throughout the SiO$_2$ and stays fixed in the Al$_2$O$_3$. Dividing by the permittivity of the layer and multiplying by its thickness gives \eqref{eq:sheet}.

The ratio of the two shifts does not contain $Q$:
\begin{equation}
\frac{V_s}{V_g}=\frac{k\,t_A}{t_S} .
\label{eq:ratio}
\end{equation}
This is a condition that the readings must meet if the charge is a sheet at the internal interface.

To return to a physical position of a sheet I invert \eqref{eq:u} layer by layer:
\begin{equation}
z=\begin{cases}
x/k, & x\le u_i,\\
t_A+(x-u_i), & x>u_i .
\end{cases}
\label{eq:back}
\end{equation}
For a distribution inside one layer the same inversion gives the physical centroid, because $u$ is a linear function of $z$ plus a constant there. For a distribution across both layers it need not. Two equal sheets at $z=t_A-a$ and $z=t_A+a$ have their physical centroid at the interface, but their equivalent centroid is
\begin{equation}
x=\tfrac12\,k\,(t_A-a)+\tfrac12\,(k\,t_A+a)=u_i+\tfrac12\,a\,(1-k),
\label{eq:straddle}
\end{equation}
which differs from $u_i$ when $k\neq1$.

\section*{Effect of reading errors}

Let each shift be known to within $\pm\delta$, with $\delta$ smaller than both shifts. By \eqref{eq:target}, $x$ grows with $V_s$ and falls with $V_g$. Its extremes therefore occur when the two errors have opposite signs and full size. The sum $V_s+V_g$ is then unchanged, and the largest deviation of $x$ is
\begin{equation}
\delta x=\frac{d\,\delta}{V_s+V_g} .
\label{eq:dx}
\end{equation}
The extremes of $Q$ occur when the errors have equal signs, which gives $\delta Q=2\varepsilon_{ox}\delta/d$.

\section*{Numerical illustration}

I take a model stack on SiC with $t_A=$ 20 nm of Al$_2$O$_3$ at the gate and $t_S=$ 20 nm of SiO$_2$ at the semiconductor. The Al$_2$O$_3$ is modelled as corundum with its $c$ axis along $z$, so the static dielectric constant parallel to $c$ enters, 11.614 (compiled value, Stokey 2021). For the SiO$_2$ I use an assumed relative permittivity of 3.9. The densities and positions below are results for this model.

The made-up readings, already expressed as insulator voltages, are these. At positive gate the voltage for the chosen current rises by $V_s=$ 0.47 V. At negative gate it becomes more negative by $V_g=$ 1.40 V. Each shift is known to within 10 mV. The signs mean $\sigma<0$, a net negative trapped charge.

\textbf{Equivalent thickness.} From \eqref{eq:stack} the internal interface lies at $u_i=$ 6.716 nm, and the total is $d=$ 26.72 nm.

\textbf{Centroid.} Equation \eqref{eq:target} gives $x=$ 6.715 nm, and \eqref{eq:dx} gives $\delta x=$ 0.143 nm. The interface position $u_i$ lies within this error. In terms of \eqref{eq:ratio}, the readings have the ratio 0.3357, and a sheet at the interface requires 0.3358.

\textbf{Physical position.} For a single sheet, \eqref{eq:back} turns the interval from $x-\delta x$ to $x+\delta x$ into physical distances from the gate between 19.6 nm and 20.1 nm. The internal interface at 20 nm is inside this range.

\textbf{Density.} The second formula in \eqref{eq:target} gives $Q=$ 0.00242 C/m$^2$. Divided by the elementary charge, this is 1.51 × 10¹² cm$^{-2}$, with an error of 1.61 × 10¹⁰ cm$^{-2}$ from the readings.

\textbf{What the conversion does.} If I put the physical thickness $t_A+t_S$ in place of $d$ and keep $\varepsilon_{ox}$, the same readings give a centroid at 10.1 nm from the gate, inside the Al$_2$O$_3$ and away from the interface. The density comes out as 1.01 × 10¹² cm$^{-2}$, too small by the factor $d/(t_A+t_S)=$ 0.668.

The two shifts fix $\sigma$ and $x$, and by \eqref{eq:vplus} and \eqref{eq:vminus} any distribution with the same $\sigma$ and $x$ gives the same readings. The data therefore agree with a sheet at the internal interface. Under the premise that the charge is such a sheet, its net density is the value of $Q/q$ found above, where $q$ is the elementary charge.